# Fluctuation-corrected ordering threshold of a symmetric diblock copolymer: a numerical check

```python
"""
Fluctuation-corrected ordering threshold of a symmetric AB diblock melt.

Result under test (one-loop Hartree theory of Fredrickson and Helfand):
    (chi N)_ODT = 10.495 + 41.0 * Nbar**(-1/3),   Nbar = N b^6 / v^2
N: segments per chain, b: statistical segment length, v: segment volume,
chi: Flory-Huggins parameter, Rg^2 = N b^2 / 6, x = (q Rg)^2, y = q Rg.
F(x) - 2 chi N is N over the structure factor; x_star minimizes F.
G: quartic vertex; a: curvature of F in y (F = F_min + a (y - y_star)^2).
r: inverse peak height of the fluctuations; A: lamellar amplitude, with
local A fraction 1/2 + 2 A cos(q_star z). Energies are in kT per chain.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, fsolve, minimize_scalar

# ---------- structure function and mean-field spinodal ----------
xs = sp.symbols("x", positive=True)
F_sym = 2 * xs**2 / (xs - 3 + 4 * sp.exp(-xs / 2) - sp.exp(-xs))
F = sp.lambdify(xs, F_sym, "numpy")
F1 = sp.lambdify(xs, sp.diff(F_sym, xs), "numpy")
F2 = sp.lambdify(xs, sp.diff(F_sym, xs, 2), "numpy")
x_star = brentq(F1, 2.0, 6.0, xtol=1e-13)
y_star = np.sqrt(x_star)
F_min = F(x_star)
spinodal = F_min / 2
a = 2 * x_star * F2(x_star)

SIGN = (1.0, -1.0)   # +1 on the A half, -1 on the B half
ONE = (1.0, 1.0)     # total density


def ordered(weights, decays):
    """Integral over ordered points on a chain of unit length: a weight at
    each point and exp(-decay * gap) between neighbouring points."""
    n = len(weights)
    halves = []
    for block in (0, 1):
        m = np.zeros((n + 1, n + 1))
        for k in range(n):
            m[k + 1, k] = weights[k][block]
        for k in range(n - 1):
            m[k + 1, k + 1] = -decays[k]
        halves.append(expm(m / 2))
    return (halves[1] @ halves[0])[n, 0]


def F_from_chain(x):
    return 4 / (2 * ordered((SIGN, SIGN), (x,)))


for x_test in (0.8, x_star, 12.0):
    assert abs(F_from_chain(x_test) / F(x_test) - 1) < 1e-8
h = 0.01
a_num = (F_from_chain((y_star + h)**2) + F_from_chain((y_star - h)**2)
         - 2 * F_from_chain(x_star)) / (2 * h**2)
assert abs(a_num / a - 1) < 1e-3   # finite-difference error of order h^2

# ---------- quartic vertex from single-chain correlations ----------
D_star = 4 / F_min


def vertex(pair_sums):
    """pair_sums: squared sums of wavevector pairs over q_star^2 (total 4)."""
    total = 0.0
    for s in pair_sums:
        p = s * x_star
        three = (2 * ordered((SIGN, ONE, SIGN), (x_star, x_star))
                 + 4 * ordered((ONE, SIGN, SIGN), (p, x_star)))
        density = 2 * ordered((ONE, ONE), (p,))
        four = 8 * ordered((SIGN,) * 4, (x_star, p, x_star))
        total += three**2 / density - four
    return (2 / D_star)**4 * total


G = vertex((0.0, 0.0, 4.0))

# ---------- self-consistent field theory of lamellae (no fluctuations) ----
M = 24
z = 2 * np.pi * np.arange(M) / M
k_int = np.fft.fftfreq(M) * M
kinetic = np.real(np.fft.ifft((x_star * k_int**2)[:, None]
                              * np.fft.fft(np.eye(M), axis=0), axis=0))
kinetic = (kinetic + kinetic.T) / 2
nodes, node_w = np.polynomial.legendre.leggauss(16)
s_nodes, s_w = (nodes + 1) / 4, node_w / 4


def block_densities(wA, wB):
    spec = [np.linalg.eigh(kinetic + np.diag(w)) for w in (wA, wB)]

    def propagate(i, s, vec):
        e, u = spec[i]
        return u @ (np.exp(-e * s) * (u.T @ vec))

    one = np.ones(M)
    ends = [propagate(i, 0.5, one) for i in (0, 1)]
    Q = np.mean(ends[0] * ends[1])
    out = []
    for i in (0, 1):
        phi = sum(w * propagate(i, s, one) * propagate(i, 0.5 - s, ends[1 - i])
                  for s, w in zip(s_nodes, s_w))
        out.append(phi / Q)
    return out


def scft_chiN(first_harmonic, guess=None):
    """chi N for this first cosine coefficient at the spinodal period."""
    odd, even = (1, 3, 5), (2, 4, 6)

    def equations(u):
        W = sum(c * np.cos(k * z) for c, k in zip(u[1:4], odd))
        eta = sum(c * np.cos(k * z) for c, k in zip(u[4:7], even))
        pA, pB = block_densities(eta + W, eta - W)
        psi = (pA - pB) / 2
        coef = [2 * np.mean(psi * np.cos(k * z)) for k in odd]
        res = [coef[0] - first_harmonic]
        res += [u[1 + i] + u[0] * coef[i] for i in range(3)]
        res += [2 * np.mean((pA + pB) * np.cos(k * z)) for k in even]
        return res

    if guess is None:
        guess = np.array([spinodal, -spinodal * first_harmonic, 0, 0, 0, 0, 0])
    sol = fsolve(equations, guess, xtol=1e-12)
    assert np.max(np.abs(equations(sol))) < 1e-8
    return sol[0], sol


G_est = []
for p in (0.04, 0.08):
    G_est.append(4 * (scft_chiN(p)[0] - spinodal) / (p / 2)**2)
G_scft = (4 * G_est[0] - G_est[1]) / 3   # removes the next order in p^2
assert abs(G_scft / G - 1) < 2e-3

# ---------- fluctuation shell ----------


def loop_ratio(r):
    """Full over shell value of minus the r-derivative of the loop."""
    def f(y):
        return y**2 / (2 * np.pi**2) / (F(y * y) - F_min + r)**2
    cuts = [0.05, y_star - 0.1, y_star, y_star + 0.1, 6.0, 25.0]
    full = sum(quad(f, lo, hi, limit=300)[0]
               for lo, hi in zip(cuts[:-1], cuts[1:]))
    full += quad(f, 25.0, np.inf)[0]
    return full / (x_star / (4 * np.pi * np.sqrt(a)) * r**-1.5)


assert abs(loop_ratio(1e-3) - 1) < 0.01
log_trace = quad(lambda u: np.log((2.0 + a * u * u) / (0.5 + a * u * u)),
                 -np.inf, np.inf)[0] * x_star / (4 * np.pi**2)
log_formula = x_star / (2 * np.pi * np.sqrt(a)) * (np.sqrt(2) - np.sqrt(0.5))
assert abs(log_trace / log_formula - 1) < 1e-6

# ---------- universal scaled transition point ----------


def scaled_roots(e):
    rD = brentq(lambda t: t - e - t**-0.5, 1e-4, 10)
    rL = brentq(lambda t: t + e + t**-0.5, 0.5**(2 / 3), 10)
    return rD, rL


def scaled_difference(e):
    rD, rL = scaled_roots(e)
    return np.sqrt(rL) - np.sqrt(rD) - (rL**2 + rD**2) / 2


e_t = brentq(scaled_difference, -3.0, -1.9, xtol=1e-13)
rhoD, rhoL = scaled_roots(e_t)


def beta_of(Nbar):
    return G * x_star * 6**1.5 / (4 * np.pi * np.sqrt(a * Nbar))


coefficient = -e_t / 2 * beta_of(1.0)**(2 / 3)


def threshold(Nbar):
    return spinodal + coefficient * Nbar**(-1 / 3)


# ---------- independent road: minimize the variational free energy ----------


def threshold_by_minimization(Nbar):
    C = np.sqrt(Nbar) / 6**1.5
    kappa = x_star / (2 * np.pi * np.sqrt(a) * C)
    scale = (G * kappa)**(2 / 3)

    def best_over_r(A, eps):
        def phi(log_r):
            r = np.exp(log_r)
            L = kappa / np.sqrt(r)
            return (eps * A**2 + G * A**4 / 4 + kappa * np.sqrt(r)
                    + (eps - r) * L / 2 + G * A**2 * L / 2 + G * L**2 / 8)
        mid = np.log(scale)
        return minimize_scalar(phi, bounds=(mid - 5, mid + 3),
                               method="bounded", options={"xatol": 1e-8}).fun

    def gap(chiN):
        eps = 2 * (spinodal - chiN)
        unit = np.sqrt(scale / G)
        lam = minimize_scalar(lambda A: best_over_r(A, eps),
                              bounds=(0.8 * unit, 2.5 * unit),
                              method="bounded", options={"xatol": 1e-7})
        assert 0.82 * unit < lam.x < 2.45 * unit   # a true interior minimum
        return lam.fun - best_over_r(0.0, eps)

    # bracket in units of the natural scale of the transition
    return brentq(gap, spinodal + 0.625 * scale, spinodal + 0.69 * scale,
                  xtol=1e-9)


Nbar = 1000.0
direct = threshold_by_minimization(Nbar)
direct_big = threshold_by_minimization(1e6)
chiN_odt = threshold(Nbar)
assert abs(direct - chiN_odt) < 1e-4
assert abs(direct_big - threshold(1e6)) < 1e-4
assert abs(spinodal - 10.495) < 1e-3
assert abs(coefficient - 41.0) < 0.1
assert abs(chiN_odt - 14.6) < 0.05

beta = beta_of(Nbar)
r_D, r_L = rhoD * beta**(2 / 3), rhoL * beta**(2 / 3)
amp = np.sqrt(2 * r_L / G)

# ---------- example: illustrative values for a lithographic diblock -------
b, v, chi = 0.52, 0.10, 0.03      # nm, nm^3, dimensionless
per_segment = b**6 / v**2
N = Nbar / per_segment
Rg = b * np.sqrt(N / 6)


def period(n):
    return 2 * np.pi * b * np.sqrt(n / 6) / y_star


N_mf = spinodal / chi
N_fl = brentq(lambda n: chi * n - threshold(n * per_segment), 50, 5000)

# ---------- rough estimates of neglected effects ----------
cos_nodes, cos_w = np.polynomial.legendre.leggauss(10)
G_avg = sum(w / 2 * vertex((0.0, 2 + 2 * c, 2 - 2 * c))
            for c, w in zip(cos_nodes, cos_w))
chiN_angle = spinodal + (chiN_odt - spinodal) * (G_avg / G)**(2 / 3)

guess = None
for p in np.linspace(0.08, 2 * amp, 9):
    chiN_full, guess = scft_chiN(p, guess)
chiN_quartic = spinodal + G * amp**2 / 4


def F_disperse(x, block_D):
    k = 1 / (block_D - 1)          # Schulz distribution of each block
    lap = np.exp(-k * np.log1p(x / (2 * k)))
    same = 2 * (x / 2 + lap - 1) / x**2
    cross = ((1 - lap) / x)**2
    return 2 / (same - cross)


assert abs(F_disperse(x_star, 1 + 1e-7) / F_min - 1) < 1e-5
block_D = 1.10
spin_disp = minimize_scalar(lambda x: F_disperse(x, block_D) / 2,
                            bounds=(0.5, 10), method="bounded").fun
T_anneal, dT = 500.0, 10.0

# ---------- output ----------
print(f"x_star = {x_star:.4f}, y_star = {y_star:.4f}")
print(f"F(x_star) = {F_min:.4f}")
print(f"mean-field spinodal chi N = {spinodal:.4f}")
print(f"F''(x_star) = {F2(x_star):.4f}, curvature a = {a:.4f}")
print(f"quartic vertex G, chain correlations = {G:.3f}")
print(f"quartic vertex G, field theory = {G_scft:.3f}")
print(f"scaled transition point e_t = {e_t:.5f}")
print(f"scaled r: disorder {rhoD:.5f}, lamella {rhoL:.5f}")
print(f"beta * sqrt(Nbar) = {beta_of(1.0):.3f}")
print(f"coefficient of Nbar^(-1/3) = {coefficient:.3f}")
print(f"Nbar = {Nbar:.0f}: C = {np.sqrt(Nbar) / 6**1.5:.4f}")
print(f"beta = {beta:.4f}, beta^(2/3) = {beta**(2 / 3):.4f}")
print(f"shift of chi N = {chiN_odt - spinodal:.4f}")
print(f"threshold chi N, formula = {chiN_odt:.4f}")
print(f"threshold chi N, minimization = {direct:.4f}")
print(f"r at transition: disorder {r_D:.4f}, lamella {r_L:.4f}")
print(f"A = {amp:.4f}, composition swing 2A = {2 * amp:.4f}")
for nb in (1e4, 1e6):
    print(f"threshold chi N at Nbar = {nb:.0e}: {threshold(nb):.4f}")
print(f"minimization at Nbar = 1e+06: {direct_big:.4f}")
print(f"inputs: b = {b:.2f} nm, v = {v:.2f} nm^3, chi = {chi:.3f}")
print(f"Nbar / N = {per_segment:.4f}")
print(f"N at Nbar = 1000: {N:.1f}, Rg = {Rg:.3f} nm")
print(f"lamellar period at spinodal q Rg, Nbar = 1000: {period(N):.2f} nm")
print(f"chi needed, mean field = {spinodal / N:.5f}")
print(f"chi needed, with fluctuations = {chiN_odt / N:.5f}")
print(f"smallest N at given chi, mean field = {N_mf:.1f}")
print(f"smallest N at given chi, fluctuations = {N_fl:.1f}")
print(f"its Nbar = {N_fl * per_segment:.1f}, chi N = {chi * N_fl:.3f}")
print(f"smallest period, mean field = {period(N_mf):.2f} nm")
print(f"smallest period, fluctuations, at spinodal q Rg = {period(N_fl):.2f} nm")
print(f"smallest half-pitch, fluctuations, at spinodal q Rg = {period(N_fl) / 2:.2f} nm")
print(f"angle-averaged vertex / G = {G_avg / G:.4f}")
print(f"threshold with averaged vertex in all terms (overstates effect) = {chiN_angle:.3f}")
print(f"shell half-width / y_star, disorder = {np.sqrt(r_D / a) / y_star:.3f}")
print(f"shell half-width / y_star, lamella = {np.sqrt(r_L / a) / y_star:.3f}")
print(f"full/shell loop slope at r = 0.001: {loop_ratio(1e-3):.4f}")
print(f"full/shell loop slope, disorder = {loop_ratio(r_D):.3f}")
print(f"full/shell loop slope, lamella = {loop_ratio(r_L):.3f}")
print(f"mean-field chi N at swing 2A, quartic = {chiN_quartic:.3f}")
print(f"mean-field chi N at first harmonic 2A, all orders, spinodal period = {chiN_full:.3f}")
print(f"block dispersity {block_D:.2f}: spinodal chi N (number-average N) = {spin_disp:.3f}")
print(f"chain dispersity in that case = {1 + (block_D - 1) / 2:.3f}")
print(f"annealing: T = {T_anneal:.0f} K, change = {dT:.0f} K")
print(f"chi N change if chi ~ 1/T: {chiN_odt * dT / T_anneal:.3f}")
print("verified")
```

It prints:

```
x_star = 3.7852, y_star = 1.9456
F(x_star) = 20.9897
mean-field spinodal chi N = 10.4949
F''(x_star) = 0.9624, curvature a = 7.2856
quartic vertex G, chain correlations = 156.564
quartic vertex G, field theory = 156.554
scaled transition point e_t = -2.03081
scaled r: disorder 0.20080, lamella 1.05912
beta * sqrt(Nbar) = 256.784
coefficient of Nbar^(-1/3) = 41.022
Nbar = 1000: C = 2.1517
beta = 8.1202, beta^(2/3) = 4.0400
shift of chi N = 4.1022
threshold chi N, formula = 14.5971
threshold chi N, minimization = 14.5971
r at transition: disorder 0.8112, lamella 4.2788
A = 0.2338, composition swing 2A = 0.4676
threshold chi N at Nbar = 1e+04: 12.3989
threshold chi N at Nbar = 1e+06: 10.9051
minimization at Nbar = 1e+06: 10.9051
inputs: b = 0.52 nm, v = 0.10 nm^3, chi = 0.030
Nbar / N = 1.9771
N at Nbar = 1000: 505.8, Rg = 4.774 nm
lamellar period at spinodal q Rg, Nbar = 1000: 15.42 nm
chi needed, mean field = 0.02075
chi needed, with fluctuations = 0.02886
smallest N at given chi, mean field = 349.8
smallest N at given chi, fluctuations = 488.2
its Nbar = 965.2, chi N = 14.646
smallest period, mean field = 12.82 nm
smallest period, fluctuations, at spinodal q Rg = 15.15 nm
smallest half-pitch, fluctuations, at spinodal q Rg = 7.57 nm
angle-averaged vertex / G = 1.0909
threshold with averaged vertex in all terms (overstates effect) = 14.842
shell half-width / y_star, disorder = 0.172
shell half-width / y_star, lamella = 0.394
full/shell loop slope at r = 0.001: 1.0001
full/shell loop slope, disorder = 1.100
full/shell loop slope, lamella = 1.531
mean-field chi N at swing 2A, quartic = 12.634
mean-field chi N at first harmonic 2A, all orders, spinodal period = 15.548
block dispersity 1.10: spinodal chi N (number-average N) = 9.700
chain dispersity in that case = 1.050
annealing: T = 500 K, change = 10 K
chi N change if chi ~ 1/T: 0.292
verified
```
